# Ripple coefficients and fastest-growing wavelength from two growth rates, with errors: verification in Python

```python
# Result under test: for ripple growth R(k) = S k^2 - B k^4, two measured
# amplitude growth rates give S, B and the fastest-growing wavelength
#   lambda* = 2 pi sqrt(2B/S),
# with relative error G*sqrt(e1^2 + e2^2), G = y1 y2 / (2 (q2-q1) B S).
# S: destabilising curvature coefficient (nm^2/s); B: smoothing (nm^4/s)
# q = k^2; y = R/q; e1, e2: effective relative rate errors, which include
# the wavenumber errors through the slope dR/dk.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar


def rate(k, S, B):
    return S * k**2 - B * k**4


def rate_slope(k, S, B):
    return 2 * k * (S - 2 * B * k**2)


def invert(k1, k2, R1, R2):
    q1, q2 = k1**2, k2**2
    y1, y2 = R1 / q1, R2 / q2
    B = (y1 - y2) / (q2 - q1)
    S = (q2 * y1 - q1 * y2) / (q2 - q1)
    return S, B, 2 * np.pi * np.sqrt(2 * B / S)


def error_analysis(k1, k2, R1, R2, sR1, sR2, pitch_error):
    S, B, lam = invert(k1, k2, R1, R2)
    q1, q2 = k1**2, k2**2
    D = q2 - q1
    gain = (R1 / q1) * (R2 / q2) / (2 * D * B * S)
    s1 = np.hypot(sR1, rate_slope(k1, S, B) * k1 * pitch_error)
    s2 = np.hypot(sR2, rate_slope(k2, S, B) * k2 * pitch_error)
    sy1, sy2 = s1 / q1, s2 / q2
    sS = np.hypot(q2 * sy1, q1 * sy2) / D
    sB = np.hypot(sy1, sy2) / D
    corr = (q2 * sy1**2 + q1 * sy2**2) / D**2 / (sS * sB)
    slam = lam * gain * np.hypot(s1 / R1, s2 / R2)
    return gain, s1, s2, sS, sB, corr, slam


# Round example inputs, lengths in nm and times in s
pitch1, pitch2, pitch3 = 400.0, 240.0, 200.0
R1, R2, sR1, sR2 = 5.3e-4, 4.6e-4, 0.2e-4, 0.3e-4
pitch_error = 0.01
k1, k2, k3 = (2 * np.pi / p for p in (pitch1, pitch2, pitch3))
q1, q2, q3 = k1**2, k2**2, k3**2
S, B, lam = invert(k1, k2, R1, R2)
assert S > 0 and B > 0
gain, s1, s2, sS, sB, corr, slam = error_analysis(
    k1, k2, R1, R2, sR1, sR2, pitch_error)


# Test: evolve a discretised drifting surface and measure its growth
def simulated_growth(period, S_true, B_true, drift=1.0, n=96, time=1000.0):
    dx = period / n
    eye = np.eye(n)
    right, left = np.roll(eye, 1, axis=1), np.roll(eye, -1, axis=1)
    d1 = (right - left) / (2 * dx)
    d2 = (right + left - 2 * eye) / dx**2
    evolution = expm(time * (-drift * d1 - S_true * d2 - B_true * d2 @ d2))
    start = np.cos(2 * np.pi * np.arange(n) / n)
    end = evolution @ start
    ratio = abs(np.fft.rfft(end)[1]) / abs(np.fft.rfft(start)[1])
    return np.log(ratio) / time


S_true, B_true = 2.5, 4000.0
S_sim, B_sim, lam_sim = invert(k1, k2,
                               simulated_growth(pitch1, S_true, B_true),
                               simulated_growth(pitch2, S_true, B_true))
# tolerance: second-order finite-difference error at 96 points per period
assert abs(S_sim / S_true - 1) < 3e-3
assert abs(B_sim / B_true - 1) < 3e-3
search = minimize_scalar(lambda p: -simulated_growth(p, S_true, B_true),
                         bounds=(200, 600), method="bounded",
                         options={"xatol": 0.01})
assert abs(search.x / lam_sim - 1) < 3e-3
peak_sim = S_true**2 / (4 * B_true)
assert abs(-search.fun / peak_sim - 1) < 3e-3

# Test: a common factor two in the rates changes S but not the wavelength
S_double, B_double, lam_double = invert(k1, k2, 2 * R1, 2 * R2)
assert abs(lam_double / lam - 1) < 1e-12
assert abs(S_double / S - 2) < 1e-12 and abs(B_double / B - 2) < 1e-12

# Test: sensitivities against numerical logarithmic derivatives
inputs = np.array([k1, k2, R1, R2])
numerical = []
for i in range(4):
    up, down = inputs.copy(), inputs.copy()
    up[i] *= 1 + 1e-5
    down[i] *= 1 - 1e-5
    numerical.append(np.log(invert(*up)[2] / invert(*down)[2]) / 2e-5)
derived = [-gain * k1 * rate_slope(k1, S, B) / R1,
           gain * k2 * rate_slope(k2, S, B) / R2, gain, -gain]
assert np.allclose(numerical, derived, rtol=1e-5, atol=1e-8)

# Test: first-order errors against random sampling of all four inputs
rng = np.random.default_rng(7)
draw = rng.standard_normal((4, 200000))
S_mc, B_mc, lam_mc = invert(k1 * (1 + pitch_error * draw[0]),
                            k2 * (1 + pitch_error * draw[1]),
                            R1 + sR1 * draw[2], R2 + sR2 * draw[3])
low, high = np.percentile(lam_mc, [15.865, 84.135])
# tolerance: higher-order terms at relative rate errors near ten percent
assert abs((high - low) / (2 * slam) - 1) < 0.05
assert abs(S_mc.std() / sS - 1) < 0.05
assert abs(B_mc.std() / sB - 1) < 0.05
assert abs(np.corrcoef(S_mc, B_mc)[0, 1] - corr) < 0.02
slam_naive = lam * np.hypot(sS / S, sB / B) / 2
assert slam_naive > (high - low) / 2

# Prediction at a third pitch, and the trace left there by constant damping
R3 = rate(k3, S, B)
w1 = q3 * (q2 - q3) / (q1 * (q2 - q1))
w2 = q3 * (q3 - q1) / (q2 * (q2 - q1))
sR3 = np.hypot(w1 * s1, w2 * s2)
assert abs(rate(k3, S_mc, B_mc).std() / sR3 - 1) < 0.05
damping = 0.2e-4
S_d, B_d, lam_d = invert(k1, k2, R1 - damping, R2 - damping)
trace = (q3 - q1) * (q3 - q2) / (q1 * q2)
discrepancy = (R3 - damping) - rate(k3, S_d, B_d)
assert abs(discrepancy / (-damping * trace) - 1) < 1e-8

# Same errors, but a second grating closer to the first
pitch_near = 360.0
k_near = 2 * np.pi / pitch_near
near = error_analysis(k1, k_near, R1, rate(k_near, S, B),
                      sR1, sR2, pitch_error)
assert near[-1] > slam

# Thermal smoothing: B proportional to exp(-E/(kT))/T
T, E, dT, dT_use = 800.0, 1.2, 2.0, 20.0
k_eV = constants.k / constants.e


def smoothing_factor(step):
    return np.exp(E / k_eV * (1 / T - 1 / (T + step))) * T / (T + step)


R2_hot = rate(k2, S, B * smoothing_factor(dT))
shift_T = invert(k1, k2, R1, R2_hot)[2] - lam
shift_use = lam * (np.sqrt(smoothing_factor(dT_use)) - 1)
flux_error = 0.02
R2_flux = rate(k2, S * (1 + flux_error), B)
shift_flux = invert(k1, k2, R1, R2_flux)[2] - lam

# Finite ion range a: model in which S is replaced by S exp(-a^2 k^2)
ion_range = 3.0


def rate_range(k):
    return S * k**2 * np.exp(-(ion_range * k)**2) - B * k**4


peak_range = minimize_scalar(lambda p: -rate_range(2 * np.pi / p),
                             bounds=(200, 500), method="bounded",
                             options={"xatol": 1e-6}).x
lam_range = invert(k1, k2, rate_range(k1), rate_range(k2))[2]
shift_range = lam_range - peak_range
absorbed = S * ion_range**2 / B
assert abs(shift_range) < 0.1 * absorbed * lam

# Finite amplitude: extra term (Lam/2) h_x^2 in the height equation
Lam, amplitude = 2.0, 0.5


def relative_loss(k, A):
    R = rate(k, S, B)
    return Lam**2 * k**4 * A**2 / (4 * R * (2 * R - rate(2 * k, S, B)))


def simulated_loss(k, n=24, start=0.05):
    modes = k * np.arange(n // 2 + 1)
    linear = rate(modes, S, B)

    def rhs(t, h):
        f = np.fft.rfft(h)
        slope = np.fft.irfft(1j * modes * f, n)
        return np.fft.irfft(linear * f, n) + Lam / 2 * slope**2

    h0 = start * np.cos(2 * np.pi * np.arange(n) / n)
    end = np.log(amplitude / start) / rate(k, S, B)
    sol = solve_ivp(rhs, (0, end), h0, method="BDF", rtol=1e-8, atol=1e-10)
    assert sol.success
    h = sol.y[:, -1]
    A = 2 * np.fft.rfft(h)[1].real / n
    growth = 2 * np.fft.rfft(rhs(end, h))[1].real / n / A
    return A, 1 - growth / rate(k, S, B)


for k in (k1, k2):
    A_end, loss_end = simulated_loss(k)
    # tolerance: the formula keeps only the leading power of the amplitude
    assert abs(loss_end / relative_loss(k, A_end) - 1) < 0.1
loss1, loss2 = relative_loss(k1, amplitude), relative_loss(k2, amplitude)
shift_A = invert(k1, k2, R1 * (1 - loss1), R2 * (1 - loss2))[2] - lam

print(f"Grating pitches 1, 2: {pitch1:.0f}, {pitch2:.0f} nm")
print(f"Rates R1, R2: {R1:.2e}, {R2:.2e} 1/s")
print(f"Rate errors: {sR1:.1e}, {sR2:.1e} 1/s")
print(f"Independent pitch errors: {100*pitch_error:.1f} %")
print(f"Wavenumbers k1, k2: {k1:.6f}, {k2:.6f} 1/nm")
print(f"q1, q2: {q1:.5e}, {q2:.5e} 1/nm^2")
print(f"y1, y2: {R1/q1:.4f}, {R2/q2:.4f} nm^2/s")
print(f"S: {S:.4f} nm^2/s, error {sS:.4f} nm^2/s")
print(f"B: {B:.1f} nm^4/s, error {sB:.1f} nm^4/s")
print(f"Correlation of S and B: {corr:.4f} (no unit)")
print(f"Curvature and smoothing parts of R2: {S*q2:.4e}, {B*q2**2:.4e} 1/s")
print(f"Fastest wavelength: {lam:.2f} nm = {10*lam:.1f} angstrom")
print(f"Peak growth rate: {S**2/(4*B):.4e} 1/s")
print(f"Cutoff wavelength: {lam/np.sqrt(2):.2f} nm")
print(f"Gain G: {gain:.4f} (no unit)")
print(f"Pitch parts of rate errors: "
      f"{abs(rate_slope(k1,S,B))*k1*pitch_error:.3e}, "
      f"{abs(rate_slope(k2,S,B))*k2*pitch_error:.3e} 1/s")
print(f"Effective rate errors: {s1:.3e}, {s2:.3e} 1/s")
print(f"Effective relative errors: {100*s1/R1:.2f}, {100*s2/R2:.2f} %")
print(f"Wavelength error: {slam:.2f} nm = {10*slam:.1f} angstrom")
print(f"Relative wavelength error: {100*slam/lam:.2f} %")
print(f"Sampled 68 % interval: {low:.2f} to {high:.2f} nm")
print(f"Error if S-B correlation is ignored: {slam_naive:.2f} nm")
print(f"Common 1 % pitch scale error: {0.01*lam:.2f} nm")
print(f"Error with second pitch {pitch_near:.0f} nm: {near[-1]:.2f} nm")
print(f"Predicted rate at exactly {pitch3:.0f} nm: {R3:.3e}, error {sR3:.3e} 1/s")
print(f"Assumed constant damping: {damping:.1e} 1/s")
print(f"Wavelength shift from damping: {lam_d-lam:.2f} nm")
print(f"Third-rate discrepancy from damping: {discrepancy:.3e} 1/s")
print(f"Damping whose discrepancy equals that rate error: {sR3/abs(trace):.3e} 1/s")
print(f"Temperature, activation energy: {T:.0f} K, {E:.1f} eV")
print(f"Run 2 hotter by {dT:.0f} K: B up {100*(smoothing_factor(dT)-1):.2f} %")
print(f"R2 then: {R2_hot:.3e} 1/s; wavelength shift {shift_T:.2f} nm")
print(f"Process hotter by {dT_use:.0f} K: wavelength up {shift_use:.1f} nm")
print(f"Run 2 flux up {100*flux_error:.0f} %: shift {shift_flux:.2f} nm")
print(f"Ion range: {ion_range:.1f} nm; part of B absorbed "
      f"{100*absorbed:.2f} %")
print(f"Remaining ion-range shift: {shift_range:.4f} nm")
print(f"Quadratic coefficient, amplitude: {Lam:.1f} nm/s, {amplitude:.1f} nm")
print(f"Relative rate losses at the moment of this amplitude: {100*loss1:.2f}, {100*loss2:.2f} %")
print(f"Wavelength shift from these momentary losses: {shift_A:.2f} nm")
print("finished without a failed check")
```

Printed output:

```
Grating pitches 1, 2: 400, 240 nm
Rates R1, R2: 5.30e-04, 4.60e-04 1/s
Rate errors: 2.0e-05, 3.0e-05 1/s
Independent pitch errors: 1.0 %
Wavenumbers k1, k2: 0.015708, 0.026180 1/nm
q1, q2: 2.46740e-04, 6.85389e-04 1/nm^2
y1, y2: 2.1480, 0.6712 nm^2/s
S: 2.9787 nm^2/s, error 0.1367 nm^2/s
B: 3366.8 nm^4/s, error 230.8 nm^4/s
Correlation of S and B: 0.9416 (no unit)
Curvature and smoothing parts of R2: 2.0416e-03, 1.5816e-03 1/s
Fastest wavelength: 298.74 nm = 2987.4 angstrom
Peak growth rate: 6.5885e-04 1/s
Cutoff wavelength: 211.24 nm
Gain G: 0.1639 (no unit)
Pitch parts of rate errors: 6.500e-06, 2.243e-05 1/s
Effective rate errors: 2.103e-05, 3.746e-05 1/s
Effective relative errors: 3.97, 8.14 %
Wavelength error: 4.43 nm = 44.3 angstrom
Relative wavelength error: 1.48 %
Sampled 68 % interval: 294.21 to 303.08 nm
Error if S-B correlation is ignored: 12.32 nm
Common 1 % pitch scale error: 2.99 nm
Error with second pitch 360 nm: 70.03 nm
Predicted rate at exactly 200 nm: -3.397e-04, error 1.078e-04 1/s
Assumed constant damping: 2.0e-05 1/s
Wavelength shift from damping: 0.29 nm
Third-rate discrepancy from damping: -2.640e-05 1/s
Damping whose discrepancy equals that rate error: 8.170e-05 1/s
Temperature, activation energy: 800 K, 1.2 eV
Run 2 hotter by 2 K: B up 4.18 %
R2 then: 3.940e-04 1/s; wavelength shift 6.82 nm
Process hotter by 20 K: wavelength up 66.1 nm
Run 2 flux up 2 %: shift -4.43 nm
Ion range: 3.0 nm; part of B absorbed 0.80 %
Remaining ion-range shift: -0.0004 nm
Quadratic coefficient, amplitude: 2.0 nm/s, 0.5 nm
Relative rate losses at the moment of this amplitude: 2.05, 1.41 %
Wavelength shift from these momentary losses: -0.32 nm
finished without a failed check
```
